# Gray and Median Phonon Free Paths in a Classical Debye Crystal: a numerical check

```python
"""
Result under test: for classical Debye phonons with scattering rate A*omega^2,
    gray free path   = 3 * minimum free path,
    median free path = 4 * minimum free path (half of the conducted heat below it).
Symbols: q wavevector, q_D Debye cutoff, omega angular frequency, v sound speed,
free path = v / (A*omega^2), k thermal conductivity, C acoustic heat capacity.
The gray path is defined by k = C*v*gray/3.
The wavevector grid sums k_B * v_x^2 * tau over modes, straight from the definition.
"""
import numpy as np
from scipy.constants import k as k_B, hbar, pi
from scipy.integrate import quad

# Rough typical inputs for lithium fluoride
temperature = 400.0        # K
conductivity = 10.0        # W/(m K)
speed = 5000.0             # m/s, mean over branches
lattice = 0.40e-9          # m, cubic cell with four primitive cells
boundary = 100e-9          # m, boundary length of the layer
speed_long, speed_trans = 7000.0, 4500.0   # m/s

# Derived formulas applied to the example
cell_density = 4 / lattice**3
q_D = (6 * pi**2 * cell_density) ** (1 / 3)
omega_D = speed * q_D
debye_temperature = hbar * omega_D / k_B
capacity = 3 * cell_density * k_B
gray = 3 * conductivity / (capacity * speed)
shortest = gray / 3
median = 4 * shortest
A = speed / (shortest * omega_D**2)


def median_of(values, weights):
    """Value below which half of the total weight lies."""
    order = np.argsort(values)
    running = np.cumsum(weights[order])
    return values[order][np.searchsorted(running, running[-1] / 2)]


# Explicit sum over wavevectors: one octant of the Debye sphere, times eight
n_grid = 160
step = q_D / n_grid
axis = (np.arange(n_grid) + 0.5) * step
qx2 = axis[:, None, None] ** 2
q2 = qx2 + axis[None, :, None] ** 2 + axis[None, None, :] ** 2
inside = q2 <= q_D**2
cos2 = (qx2 / q2)[inside]
q2 = q2[inside]
tau = 1 / (A * speed**2 * q2)
path = speed * tau
mode_density = 3 * 8 * step**3 / (2 * pi) ** 3   # three branches, eight octants
heat = mode_density * k_B * speed**2 * cos2 * tau
k_grid = heat.sum()
C_grid = mode_density * k_B * q2.size
gray_grid = 3 * k_grid / (C_grid * speed)
min_grid = path.min()
median_grid = median_of(path, heat)
stored_median_grid = median_of(path, np.ones_like(path))
harmonic_grid = heat.sum() / (heat / path).sum()

# The 1/q^2 peak at the origin costs the grid a relative error of order 1/n_grid
assert abs(C_grid / capacity - 1) < 2e-3
assert abs(k_grid / conductivity - 1) < 0.01
assert abs(min_grid / shortest - 1) < 1e-3
assert abs(gray_grid / min_grid - 3) < 0.03
assert abs(median_grid / min_grid - 4) < 0.05
assert abs(stored_median_grid / min_grid - 2 ** (2 / 3)) < 0.01
assert abs(harmonic_grid / gray - 1) < 0.01
assert gray_grid < median_grid

# Accumulated share of conducted heat, at several free paths
for ratio in (1.5, 3.0, 4.0, 10.0, 50.0):
    share = heat[path < ratio * shortest].sum() / k_grid
    assert abs(share - (1 - ratio**-0.5)) < 0.005
share_gray = 1 - 1 / np.sqrt(3)
share_gray_grid = heat[path < gray].sum() / k_grid
share_long = np.sqrt(shortest / boundary)

# Arithmetic mean under conducted-heat weights grows as 1/cutoff


def mode_heat(u):
    return u**2 * (1 / u**2)      # stored heat times free path


arithmetic = []
for cutoff in (0.1, 0.01):
    top = quad(lambda u: mode_heat(u) / u**2, cutoff, 1, limit=200)[0]
    bottom = quad(mode_heat, cutoff, 1)[0]
    arithmetic.append(top / bottom)
    assert abs(arithmetic[-1] * cutoff - 1) < 1e-6

# Layer with boundary scattering added by Matthiessen's rule
s = np.sqrt(shortest / boundary)
layer_spectral = 1 - s * np.arctan(1 / s)
layer_gray = 1 / (1 + gray / boundary)
layer_grid = (heat / (1 + path / boundary)).sum() / k_grid
assert abs(layer_grid - layer_spectral) < 0.005
assert layer_spectral < layer_gray

# Neglected effects, each with the conductivity held at its input value
n_shell = 40000
x = (np.arange(n_shell) + 0.5) / n_shell      # q / q_D
shell_C = capacity * 3 * x**2 / n_shell


def spectrum(shell_capacity, omega, velocity, power=2):
    """Minimum, gray and median free path for rate ~ omega^power."""
    relative = velocity / omega**power
    scale = 3 * conductivity / np.sum(shell_capacity * velocity * relative)
    free = scale * relative
    gray_path = 3 * conductivity / np.sum(shell_capacity * velocity)
    middle = median_of(free, shell_capacity * velocity * free)
    return free.min(), gray_path, middle


flat = np.full(n_shell, speed)
base = spectrum(shell_C, omega_D * x, flat)
assert np.allclose(base, (shortest, gray, median), rtol=1e-3)

linear = spectrum(shell_C, omega_D * x, flat, power=1)
for p in (1.0, 1.5, 2.0):
    low, mid, half = spectrum(shell_C, omega_D * x, flat, power=p)
    assert abs(mid / low - 3 / (3 - p)) < 2e-3
    assert abs(half / low - 2 ** (p / (3 - p))) < 2e-3
assert linear[2] < linear[1]                  # order reversed for a linear law

z = debye_temperature / temperature * x
einstein = (z / 2 / np.sinh(z / 2)) ** 2      # quantum / classical mode heat
quantum = spectrum(shell_C * einstein, omega_D * x, flat)

bent = spectrum(shell_C, omega_D * (2 / pi) * np.sin(pi * x / 2),
                speed * np.cos(pi * x / 2))

branches = np.repeat([speed_long, speed_trans, speed_trans], n_shell)
x3 = np.tile(x, 3)
split = spectrum(np.tile(shell_C, 3) / 3, branches * q_D * x3, branches)
for case in (quantum, bent, split):
    assert case[2] > case[1]

total_capacity = 2 * capacity                 # two atoms per primitive cell
gray_total = 3 * conductivity / (total_capacity * speed)

nm = 1e9
print(f"Temperature: {temperature:.0f} K")
print(f"Conductivity (rough input): {conductivity:.1f} W/(m K)")
print(f"Mean sound speed (rough input): {speed:.0f} m/s")
print(f"Lattice constant (rough input): {lattice*nm:.2f} nm")
print(f"Boundary length: {boundary*nm:.0f} nm")
print(f"Primitive cells per volume: {cell_density:.3e} 1/m^3")
print(f"Debye wavevector: {q_D/nm:.2f} 1/nm")
print(f"Debye angular frequency: {omega_D:.3e} rad/s")
print(f"Acoustic Debye temperature: {debye_temperature:.0f} K")
print(f"Shortest wavelength: {2*pi/q_D*nm:.3f} nm")
print(f"Acoustic heat capacity: {capacity:.3e} J/(m^3 K)")
print(f"Scattering coefficient A: {A:.3e} s")
print(f"Minimum free path: {shortest*nm:.3f} nm")
print(f"Gray free path: {gray*nm:.3f} nm")
print(f"Median free path: {median*nm:.3f} nm")
print(f"Grid: wavevectors in octant: {q2.size} (count)")
print(f"Grid: conductivity: {k_grid:.3f} W/(m K)")
print(f"Grid: gray / minimum: {gray_grid/min_grid:.3f} (ratio)")
print(f"Grid: median / minimum: {median_grid/min_grid:.3f} (ratio)")
print(f"Grid: stored-heat median / minimum: "
      f"{stored_median_grid/min_grid:.3f} (ratio)")
print(f"Formula: stored-heat median / minimum: {2**(2/3):.3f} (ratio)")
print(f"Heat share below gray path, formula: {100*share_gray:.1f} %")
print(f"Heat share below gray path, grid: {100*share_gray_grid:.1f} %")
print(f"Heat share above boundary length: {100*share_long:.1f} %")
print(f"Arithmetic mean / minimum, cutoff 0.1: {arithmetic[0]:.1f} (ratio)")
print(f"Arithmetic mean / minimum, cutoff 0.01: {arithmetic[1]:.1f} (ratio)")
print(f"Layer / bulk conductivity, spectral: {layer_spectral:.3f} (ratio)")
print(f"Layer / bulk conductivity, grid: {layer_grid:.3f} (ratio)")
print(f"Layer / bulk conductivity, gray: {layer_gray:.3f} (ratio)")
print(f"Layer conductivity, spectral: "
      f"{conductivity*layer_spectral:.2f} W/(m K)")
print(f"Layer conductivity, gray: {conductivity*layer_gray:.2f} W/(m K)")
print(f"Linear law: gray / minimum: {linear[1]/linear[0]:.3f} (ratio)")
print(f"Linear law: median / minimum: {linear[2]/linear[0]:.3f} (ratio)")
print(f"Quantum / classical heat at cutoff: {einstein[-1]:.3f} (ratio)")
print(f"Longitudinal speed (rough input): {speed_long:.0f} m/s")
print(f"Transverse speed (rough input): {speed_trans:.0f} m/s")
for name, case in (("Base model", base), ("Quantum heat", quantum),
                   ("Sine dispersion", bent), ("Unequal speeds", split)):
    print(f"{name}: gray path: {case[1]*nm:.2f} nm")
    print(f"{name}: median path: {case[2]*nm:.2f} nm")
    print(f"{name}: median / gray: {case[2]/case[1]:.3f} (ratio)")
print(f"Gray path if optical heat is counted: {gray_total*nm:.2f} nm")
print("all good")
```

Printed output:

```
Temperature: 400 K
Conductivity (rough input): 10.0 W/(m K)
Mean sound speed (rough input): 5000 m/s
Lattice constant (rough input): 0.40 nm
Boundary length: 100 nm
Primitive cells per volume: 6.250e+28 1/m^3
Debye wavevector: 15.47 1/nm
Debye angular frequency: 7.734e+13 rad/s
Acoustic Debye temperature: 591 K
Shortest wavelength: 0.406 nm
Acoustic heat capacity: 2.589e+06 J/(m^3 K)
Scattering coefficient A: 1.082e-15 s
Minimum free path: 0.773 nm
Gray free path: 2.318 nm
Median free path: 3.090 nm
Grid: wavevectors in octant: 2144834 (count)
Grid: conductivity: 9.973 W/(m K)
Grid: gray / minimum: 2.992 (ratio)
Grid: median / minimum: 3.978 (ratio)
Grid: stored-heat median / minimum: 1.587 (ratio)
Formula: stored-heat median / minimum: 1.587 (ratio)
Heat share below gray path, formula: 42.3 %
Heat share below gray path, grid: 42.4 %
Heat share above boundary length: 8.8 %
Arithmetic mean / minimum, cutoff 0.1: 10.0 (ratio)
Arithmetic mean / minimum, cutoff 0.01: 100.0 (ratio)
Layer / bulk conductivity, spectral: 0.870 (ratio)
Layer / bulk conductivity, grid: 0.872 (ratio)
Layer / bulk conductivity, gray: 0.977 (ratio)
Layer conductivity, spectral: 8.70 W/(m K)
Layer conductivity, gray: 9.77 W/(m K)
Linear law: gray / minimum: 1.500 (ratio)
Linear law: median / minimum: 1.414 (ratio)
Quantum / classical heat at cutoff: 0.836 (ratio)
Longitudinal speed (rough input): 7000 m/s
Transverse speed (rough input): 4500 m/s
Base model: gray path: 2.32 nm
Base model: median path: 3.09 nm
Base model: median / gray: 1.333 (ratio)
Quantum heat: gray path: 2.58 nm
Quantum heat: median path: 3.58 nm
Quantum heat: median / gray: 1.390 (ratio)
Sine dispersion: gray path: 6.41 nm
Sine dispersion: median path: 15.04 nm
Sine dispersion: median / gray: 2.347 (ratio)
Unequal speeds: gray path: 2.17 nm
Unequal speeds: median path: 3.00 nm
Unequal speeds: median / gray: 1.378 (ratio)
Gray path if optical heat is counted: 1.16 nm
all good
```
